**Localized-orbital dispersion, its one-third estimate and overlap damping**

The program examines $E_6=-\frac{1}{2\pi}\sum_{kl}T_{ab}T_{cd}\int_0^\infty\alpha^k_{ac}(i\omega)\alpha^l_{bd}(i\omega)\,d\omega$, where $k,l$ are localized orbitals of two fragments, $\alpha^k,\alpha^l$ their polarizabilities and $T$ the dipole tensor between their centroids. For N₂ at the RHF/aug-cc-pVDZ level, it asserts that the summed static polarizabilities agree with finite-field dipoles and that the frequency integral agrees with an explicit double sum over response states. It also asserts the inverse-square decay of the folding error for this pair, the isotropic pair energy as a rotational average, and the $R^{-8}$ content of the distributed $R^{-6}$ terms. Number-state sums for oscillators test the $C_6$ and $C_8$ integrals and the ratio $C_8/C_6=5/\omega_0$ for identical oscillators of unit mass and frequency $\omega_0$. The damping factor $f_6=1-S^2(1-2\ln|S|+2\ln^2|S|)$, with $S$ the orbital overlap, is compared with a truncated Gaussian integral; the cutoff itself is a model postulate. For two parallel N₂ molecules 7 bohr apart, the output gives a damped $E_6$ of −517.3 microhartree and a total of −689.7 microhartree (−1.81 kJ/mol) with the one-third estimate. The averaged ratio for isotropic site tensors, with which this estimate is compared, falls from 0.63 at 5 bohr to 0.16 at 10 bohr, so one third is not a general law.

## Check in Python

```python
"""Dispersion energy of two closed-shell fragments from localized orbitals.

Result under test (atomic units):
  E6 = -(1/2pi) sum_kl T_ab T_cd int_0^inf alpha^k_ac(iw) alpha^l_bd(iw) dw
  isotropic form: -sum_kl C6_kl/d^6, C6_kl = (3/pi) int abar_k abar_l dw
  damping: f6 = 1 - S^2 (1 - 2 ln|S| + 2 ln^2|S|)
k, l: localized orbitals (LMOs) of fragments A, B; d: centroid separation;
T: dipole tensor; alpha^k: LMO polarizability; S: LMO overlap.
The estimate E8 = E6/3 is examined, not assumed to be a law.
Example: two parallel N2 molecules, RHF/aug-cc-pVDZ coupled response.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, ao2mo

BOND = 2.07
R_MAIN = 7.0
BASIS = "aug-cc-pvdz"


def nitrogen(shift=(0.0, 0.0, 0.0)):
    s = np.array(shift)
    atoms = [["N", tuple(s + np.array([0, 0, z]))]
             for z in (-BOND / 2, BOND / 2)]
    return gto.M(atom=atoms, basis=BASIS, unit="Bohr", verbose=0)


def boys(coeff, r_ao):
    """Maximize the sum of squared centroids by pair rotations."""
    n = coeff.shape[1]
    best_value, best_coeff = -1.0, None
    for seed in range(8):
        rng = np.random.default_rng(seed)
        c = coeff @ np.linalg.qr(rng.normal(size=(n, n)))[0]
        x = np.einsum("pi,xpq,qj->xij", c, r_ao, c, optimize=True)
        for sweep in range(300):
            largest = 0.0
            for i in range(n):
                for j in range(i):
                    diff = x[:, i, i] - x[:, j, j]
                    off = x[:, i, j]
                    p = off @ off - 0.25 * diff @ diff
                    g = 0.25 * np.arctan2(off @ diff, -p)
                    rot = np.eye(n)
                    rot[i, i] = rot[j, j] = np.cos(g)
                    rot[j, i], rot[i, j] = np.sin(g), -np.sin(g)
                    x = rot.T @ x @ rot
                    c = c @ rot
                    largest = max(largest, abs(g))
            if largest < 1e-10:
                break
        value = np.einsum("xii,xii->", x, x)
        if value > best_value + 1e-9:
            best_value, best_coeff = value, c
    return best_coeff


def centroids(c, r_ao):
    return np.einsum("pi,xpq,qi->ix", c, r_ao, c, optimize=True)


def dipole_tensor(d):
    r2 = np.sum(d * d, axis=-1)[..., None, None]
    return (3 * d[..., :, None] * d[..., None, :]
            - r2 * np.eye(3)) / r2**2.5


def damping(s):
    s = np.maximum(np.abs(s), 1e-100)
    log_s = np.log(s)
    return 1 - s**2 * (1 - 2 * log_s + 2 * log_s**2)


# Frequency grid on the positive half axis
nodes, gauss = np.polynomial.legendre.leggauss(24)
freq = 0.3 * (1 + nodes) / (1 - nodes)
weight = gauss * 0.6 / (1 - nodes)**2

# Mean field and localized orbitals
mol = nitrogen()
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
r_ao = mol.intor("int1e_r", comp=3)
nocc = mol.nelectron // 2
core = boys(mf.mo_coeff[:, :2], r_ao)
valence = boys(mf.mo_coeff[:, 2:nocc], r_ao)

# Fix the arbitrary azimuth of the bent bonds about the molecular axis
cen = centroids(valence, r_ao)
bond = int(np.argmax(np.hypot(cen[:, 0], cen[:, 1])))
angle = np.arctan2(cen[bond, 1], cen[bond, 0])
turn = mol.intor("int1e_cg_irxp", comp=3)[2]
turn = valence.T @ turn @ valence
trials = [valence @ expm(sign * angle * turn) for sign in (1, -1)]
valence = min(trials, key=lambda c: abs(centroids(c, r_ao)[bond, 1]))
cen = centroids(valence, r_ao)
assert abs(cen[bond, 1]) < 1e-5
valence = valence[:, np.lexsort((cen[:, 1], np.round(cen[:, 2], 3)))]
lmo = np.hstack([core, valence])
cen = centroids(lmo, r_ao)

# Coupled response matrices in the localized occupied basis
virt = mf.mo_coeff[:, nocc:]
nvir = virt.shape[1]
orbs = np.hstack([lmo, virt])
fock = orbs.T @ mf.get_fock() @ orbs
eri = ao2mo.restore(1, ao2mo.kernel(mol, orbs), orbs.shape[1])
o, v = slice(0, nocc), slice(nocc, None)
ovov = eri[o, v, o, v]
direct = eri[o, o, v, v].transpose(0, 2, 1, 3)
cross = ovov.transpose(0, 3, 2, 1)
bare = (np.einsum("ij,ab->iajb", np.eye(nocc), fock[v, v])
        - np.einsum("ij,ab->iajb", fock[o, o], np.eye(nvir)))
dim = nocc * nvir
plus = (bare + 4 * ovov - direct - cross).reshape(dim, dim)
minus = (bare - direct + cross).reshape(dim, dim)
minus_inv = np.linalg.inv(minus)

mu = np.einsum("pi,xpq,qa->xia", lmo, r_ao, virt, optimize=True)
site_mu = np.zeros((nocc, nvir, nocc, 3))
for k in range(nocc):
    site_mu[k, :, k, :] = mu[:, k, :].T
site_mu = site_mu.reshape(dim, 3 * nocc)
nao = mol.nao
rr = mol.intor("int1e_rr", comp=9).reshape(3, 3, nao, nao)
quad_ao = np.array([
    rr[2, 2] - 0.5 * (rr[0, 0] + rr[1, 1]),
    np.sqrt(3) * rr[0, 2], np.sqrt(3) * rr[1, 2],
    np.sqrt(3) * rr[0, 1], np.sqrt(0.75) * (rr[0, 0] - rr[1, 1])])
quad_ov = np.einsum("pi,xpq,qa->iax", lmo, quad_ao, virt, optimize=True)
quad_ov = quad_ov.reshape(dim, 5)


def response(w):
    both = np.hstack([site_mu, quad_ov])
    sol = np.linalg.solve(plus + w**2 * minus_inv, both)
    dip = 4 * site_mu.T @ sol[:, :3 * nocc]
    quadrupole = 4 * np.trace(quad_ov.T @ sol[:, 3 * nocc:]) / 5
    return dip, quadrupole


def fold(nonlocal_alpha):
    a = nonlocal_alpha.reshape(nocc, 3, nocc, 3).sum(axis=2)
    return 0.5 * (a + a.transpose(0, 2, 1))


data = [response(w) for w in freq]
alpha_nl = np.array([item[0] for item in data])
alpha2 = np.array([item[1] for item in data])
alpha = np.array([fold(a) for a in alpha_nl])
static = fold(response(0.0)[0])
iso = np.trace(alpha, axis1=2, axis2=3) / 3
c6_pair = 3 / np.pi * np.einsum("w,wk,wl->kl", weight, iso, iso)
c6 = c6_pair.sum()

# Test: summed static LMO tensors against finite-field dipoles
field = 1e-3
finite = []
for axis in (0, 2):
    moments = []
    for sign in (1, -1):
        run = scf.RHF(mol)
        h = mf.get_hcore() + sign * field * r_ao[axis]
        run.get_hcore = lambda *args, h=h: h
        run.conv_tol = 1e-12
        run.kernel(dm0=mf.make_rdm1())
        assert run.converged
        moments.append(np.sum(run.make_rdm1() * r_ao[axis]))
    finite.append(-(moments[0] - moments[1]) / (2 * field))
total_static = static.sum(axis=0)
assert np.allclose(finite, [total_static[0, 0], total_static[2, 2]],
                   rtol=1e-3)

# Test: frequency integral against an explicit double sum over states
val, vec = np.linalg.eigh(minus)
assert val.min() > 0
root = (vec * np.sqrt(val)) @ vec.T
omega2, modes = np.linalg.eigh(root @ plus @ root)
omega = np.sqrt(omega2)
moment = modes.T @ root @ mu.reshape(3, dim).T
moment *= np.sqrt(2 / omega)[:, None]
t_far = dipole_tensor(np.array([12.0, 5.0, 9.0]))
coupling = moment @ t_far @ moment.T
e_states = -np.sum(coupling**2 / (omega[:, None] + omega[None, :]))
mol_alpha = alpha.sum(axis=1)
e_integral = -np.einsum("w,wac,wbd,ab,cd->", weight, mol_alpha, mol_alpha,
                        t_far, t_far, optimize=True) / (2 * np.pi)
assert abs(e_integral / e_states - 1) < 1e-5


def pair_energy(shift):
    t = dipole_tensor(cen[None, :, :] + shift - cen[:, None, :])
    return -np.einsum("w,wkac,wlbd,klab,klcd->kl", weight, alpha, alpha,
                      t, t, optimize=True) / (2 * np.pi)


def iso_pair_energy(shift):
    d = cen[None, :, :] + shift - cen[:, None, :]
    return -c6_pair / np.sum(d * d, axis=-1)**3


def nonlocal_energy(shift):
    t = dipole_tensor(cen[None, :, :] + shift - cen[:, None, :])
    t = t.transpose(0, 2, 1, 3).reshape(3 * nocc, 3 * nocc)
    terms = [np.sum((a @ t @ a) * t) for a in alpha_nl]
    return -np.dot(weight, terms) / (2 * np.pi)


# Test: error of folding falls as the inverse square of distance here
x_axis, y_axis = np.eye(3)[0], np.eye(3)[1]
fold_error = [pair_energy(r * x_axis).sum() / nonlocal_energy(r * x_axis)
              - 1 for r in (100.0, 200.0)]
fold_ratio = fold_error[0] / fold_error[1]
assert 3.6 < fold_ratio < 4.4

# Test: isotropic pair energy as a double rotational average
cosines, cos_weight = np.polynomial.legendre.leggauss(4)
turns = 2 * np.pi * np.arange(6) / 6
euler = [(a, np.arccos(c), g) for a in turns for c in cosines for g in turns]
rot_weight = np.array([w / 72 for a in turns for w in cos_weight
                       for g in turns])
rots = Rotation.from_euler("ZYZ", euler).as_matrix()
k_lone, k_bond = 2, 3
rot_a = np.einsum("rab,wbc,rdc->rwad", rots, alpha[:, k_lone], rots,
                  optimize=True)
rot_b = np.einsum("rab,wbc,rdc->rwad", rots, alpha[:, k_bond], rots,
                  optimize=True)
t_main = dipole_tensor(R_MAIN * x_axis)
rot_a = t_main @ rot_a @ t_main
oriented = -np.einsum("w,rwab,swab->rs", weight, rot_a, rot_b,
                      optimize=True) / (2 * np.pi)
average = rot_weight @ oriented @ rot_weight
assert np.isclose(average, -c6_pair[k_lone, k_bond] / R_MAIN**6, rtol=1e-9)

# Test: molecular R^-8 content of distributed isotropic R^-6 terms
radius2 = np.sum(cen**2, axis=1)
c8_geo = 5 * np.sum(c6_pair * (radius2[:, None] + radius2[None, :]))
placed = np.einsum("rab,kb->rka", rots, cen)
far = 100.0
sum6 = 0.0
for w_rot, sites in zip(rot_weight, placed):
    d = (placed[:, None, :, :] + far * x_axis - sites[None, :, None, :])
    inverse6 = np.sum(d * d, axis=-1)**-3
    sum6 += w_rot * np.einsum("s,skl,kl->", rot_weight, inverse6, c6_pair)
assert np.isclose((sum6 * far**6 - c6) * far**2, c8_geo, rtol=0.01)


# Oscillator C6 and C8 by explicit number-state sums
def coulomb_terms():
    t = sp.Symbol("t")
    xyz = sp.symbols("xa ya za xb yb zb")
    u = [xyz[i + 3] - xyz[i] for i in range(3)]
    z, s = sp.symbols("z s")
    y = 2 * z * t + s * t**2
    series = sp.expand(sum(sp.binomial(sp.Rational(-1, 2), j) * y**j
                           for j in range(5)))
    square = sum(q**2 for q in u)
    return [sp.Poly(sp.expand(series.coeff(t, n).subs({z: u[2], s: square})),
                    *xyz).terms() for n in (2, 3, 4)]


COULOMB = coulomb_terms()


def oscillator_sums(wa, wb):
    powers = []
    for w in (wa, wb):
        ladder = np.diag(np.sqrt(np.arange(1, 7)), 1)
        x = (ladder + ladder.T) / np.sqrt(2 * w)
        powers.append([np.linalg.matrix_power(x, p)[:5, 0]
                       for p in range(5)])
    vectors = []
    for terms in COULOMB:
        total = np.zeros(5**6)
        for exponents, coefficient in terms:
            product = np.array([float(coefficient)])
            for i, p in enumerate(exponents):
                product = np.kron(product, powers[i // 3][p])
            total += product
        vectors.append(total)
    quanta = np.indices((5,) * 6).reshape(6, -1)
    na, nb = quanta[:3].sum(axis=0), quanta[3:].sum(axis=0)
    keep = (na > 0) & (nb > 0)
    energy = (na * wa + nb * wb)[keep]
    v2, v3, v4 = [vector[keep] for vector in vectors]
    mixed = np.sum(2 * v2 * v4 / energy)
    return np.sum(v2**2 / energy), np.sum(v3**2 / energy), mixed


def dip_osc(w, w0):
    return 1 / (w0**2 + w**2)


def quad_osc(w, w0):
    return 3 / w0 / (4 * w0**2 + w**2)


wa, wb = 1.0, 1.7
sum_c6, sum_c8, mixed = oscillator_sums(wa, wb)
int_c6 = 3 / np.pi * quad(lambda w: dip_osc(w, wa) * dip_osc(w, wb),
                          0, np.inf)[0]
int_c8 = 7.5 / np.pi * quad(
    lambda w: dip_osc(w, wa) * quad_osc(w, wb)
    + quad_osc(w, wa) * dip_osc(w, wb), 0, np.inf)[0]
assert np.isclose(sum_c6, int_c6, rtol=1e-7)
assert np.isclose(sum_c8, int_c8, rtol=1e-7)
assert abs(mixed) < 1e-10
same_c6, same_c8, same_mixed = oscillator_sums(wb, wb)
assert np.isclose(same_c8 / same_c6, 5 / wb, rtol=1e-9)
unit_c6, unit_c8, unit_mixed = oscillator_sums(1.0, 1.0)
third_r2 = 3 * unit_c8 / unit_c6

# Test: damping from a truncated Gaussian representation of R^-6
zeta = 0.4


def gaussian_overlap(r):
    top = quad(lambda z: np.exp(-zeta * (z**2 + (z - r)**2)), -15, 15,
               epsabs=1e-13, epsrel=1e-12)[0]
    norm = quad(lambda z: np.exp(-2 * zeta * z**2), -15, 15,
                epsabs=1e-13, epsrel=1e-12)[0]
    return top / norm


for r in (1.0, 2.5, 5.0):
    cut = 0.5 * quad(lambda t: t**2 * np.exp(-t * r**2), 0, zeta)[0]
    assert np.isclose(damping(gaussian_overlap(r)) / r**6, cut, rtol=1e-7)
# Next term of the small-distance series is 3*zeta*r^2/4 = 0.003 here
near = 0.1
near_value = damping(gaussian_overlap(near)) / near**6
assert np.isclose(near_value, zeta**3 / 6, rtol=5e-3)
osc_damping = damping(np.exp(-third_r2 / 4))

# Worked example
c8 = 15 / np.pi * np.dot(weight, iso.sum(axis=1) * alpha2)
shift = R_MAIN * x_axis


def lmo_overlap(displacement):
    other = nitrogen(displacement)
    return lmo.T @ gto.intor_cross("int1e_ovlp", mol, other) @ lmo


overlap = lmo_overlap(shift)
e_pair = pair_energy(shift)
e_iso = iso_pair_energy(shift)
e_damped = np.sum(damping(overlap) * e_pair)
e_total = 4 * e_damped / 3
micro = 1e6
kj = constants.value("Hartree energy") * constants.N_A / 1000

print(f"N2 bond length: {BOND:.2f} bohr; RHF/{BASIS}")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
print("LMO: centroid x, y, z (bohr); static mean polarizability (a.u.)")
for k in range(nocc):
    label = "core" if k < 2 else "valence"
    x, y, z = cen[k] + 0.0
    print(f" {k + 1} {label}: {x:.3f} {y:.3f} {z:.3f};"
          f" {np.trace(static[k]) / 3:.4f}")
print(f"Static alpha_xx, response: {total_static[0, 0]:.4f} a.u.")
print(f"Static alpha_xx, finite field: {finite[0]:.4f} a.u.")
print(f"Static alpha_zz, response: {total_static[2, 2]:.4f} a.u.")
print(f"Static alpha_zz, finite field: {finite[1]:.4f} a.u.")
print(f"Integral / state sum: {e_integral / e_states:.8f}")
print(f"Folding error ratio, 100 to 200 bohr: {fold_ratio:.3f}")
print(f"Molecular C6: {c6:.3f} a.u.")
print(f"Molecular C8: {c8:.1f} a.u.")
print(f"C8 contained in site geometry: {c8_geo:.1f} a.u.")
print(f"Remaining C8: {c8 - c8_geo:.1f} a.u.")
print(f"Molecular one-third distance: {np.sqrt(3 * c8 / c6):.3f} bohr")
print(f"Remainder one-third R^2: {3 * (c8 - c8_geo) / c6:.2f} bohr^2")
print(f"Oscillator C6, C8 (unit mass, charge, frequency):"
      f" {unit_c6:.4f}, {unit_c8:.4f} a.u.")
print(f"Oscillator one-third R^2: {third_r2:.3f} bohr^2")
print(f"Oscillator f6 at that distance: {osc_damping:.4f}")
print(f"Parallel N2 pair, R = {R_MAIN:.1f} bohr, energies in microhartree")
print(f" E6 anisotropic, undamped: {e_pair.sum() * micro:.2f}")
print(f" E6 isotropic, undamped: {e_iso.sum() * micro:.2f}")
print(f" E6 nonlocal blocks, undamped: {nonlocal_energy(shift) * micro:.2f}")
turned = pair_energy(R_MAIN * y_axis).sum()
print(f" E6 with LMO azimuth turned 90 deg: {turned * micro:.2f}")
print(f" E6 anisotropic, damped: {e_damped * micro:.2f}")
print(f" One-third estimate of E8: {e_damped / 3 * micro:.2f}")
print(f" Total: {e_total * micro:.2f}")
print(f" Total converted: {e_total * kj:.4f} kJ/mol")
big = np.unravel_index(np.argmax(np.abs(overlap)), overlap.shape)
print(f" Largest |S|: {abs(overlap[big]):.5f}, LMOs"
      f" {big[0] + 1} and {big[1] + 1}")
print(f" f6 of that pair: {damping(overlap[big]):.5f}")
print("R (bohr); E6 undamped, E6 damped, total (microhartree);"
      " remainder C8/(C6 R^2)")
for r in (5.0, 6.0, 7.0, 8.0, 10.0):
    pairs = pair_energy(r * x_axis)
    damped = np.sum(damping(lmo_overlap(r * x_axis)) * pairs)
    print(f" {r:.1f}; {pairs.sum() * micro:.2f}, {damped * micro:.2f},"
          f" {4 * damped / 3 * micro:.2f}; {(c8 - c8_geo) / (c6 * r**2):.3f}")
print("verified")
```

It prints:

```
N2 bond length: 2.07 bohr; RHF/aug-cc-pvdz
RHF energy: -108.960927 hartree
LMO: centroid x, y, z (bohr); static mean polarizability (a.u.)
 1 core: -0.000 0.000 -1.035; 0.0007
 2 core: -0.000 0.000 1.035; 0.0007
 3 valence: -0.000 -0.000 -1.705; 2.1263
 4 valence: -0.255 -0.442 -0.000; 2.3392
 5 valence: 0.510 0.000 -0.000; 2.3392
 6 valence: -0.255 0.442 -0.000; 2.3392
 7 valence: -0.000 0.000 1.705; 2.1263
Static alpha_xx, response: 9.4986 a.u.
Static alpha_xx, finite field: 9.4986 a.u.
Static alpha_zz, response: 14.8183 a.u.
Static alpha_zz, finite field: 14.8184 a.u.
Integral / state sum: 1.00000000
Folding error ratio, 100 to 200 bohr: 4.001
Molecular C6: 71.155 a.u.
Molecular C8: 2035.1 a.u.
C8 contained in site geometry: 907.3 a.u.
Remaining C8: 1127.8 a.u.
Molecular one-third distance: 9.263 bohr
Remainder one-third R^2: 47.55 bohr^2
Oscillator C6, C8 (unit mass, charge, frequency): 0.7500, 3.7500 a.u.
Oscillator one-third R^2: 15.000 bohr^2
Oscillator f6 at that distance: 0.9797
Parallel N2 pair, R = 7.0 bohr, energies in microhartree
 E6 anisotropic, undamped: -518.42
 E6 isotropic, undamped: -572.04
 E6 nonlocal blocks, undamped: -534.40
 E6 with LMO azimuth turned 90 deg: -523.72
 E6 anisotropic, damped: -517.27
 One-third estimate of E8: -172.42
 Total: -689.70
 Total converted: -1.8108 kJ/mol
 Largest |S|: 0.01215, LMOs 5 and 5
 f6 of that pair: 0.99280
R (bohr); E6 undamped, E6 damped, total (microhartree); remainder C8/(C6 R^2)
 5.0; -3806.03, -3659.65, -4879.54; 0.634
 6.0; -1291.90, -1279.74, -1706.32; 0.440
 7.0; -518.42, -517.27, -689.70; 0.323
 8.0; -234.88, -234.75, -312.99; 0.248
 10.0; -62.39, -62.39, -83.19; 0.158
verified
```
